# Antibunching and bunching rates of a silicon carbide emitter with a shelf, part 2

A fit to the photon autocorrelation $g_2(\tau)$ of a colour centre, at delay $\tau$, gives two rates. The problem is to relate them to the individual transitions. The emitter has ground state 1, excited state 2 and a metastable shelf 3 that emits no counted photon. The rate $k_{ij}$ is the probability per unit time of a jump from state $i$ to state $j$, given that the emitter is in $i$; $k_{12}$ is the pump. The population of state $i$ is $p_i$, with steady value $p_i(\infty)$. Rates are in $\mu\text{s}^{-1}$, and

$$
G=k_{21}+k_{23},\qquad K=k_{12}+G,\qquad D=K-k_{31},
$$

$$
S=K+k_{31},\qquad Q=k_{31}K+k_{12}k_{23},
$$

$$
\lambda_{1,2}=\frac{S\pm\sqrt{S^2-4Q}}{2}.
$$

A separate bunching exponential requires $D>2\sqrt{k_{12}k_{23}}$, or

$$
k_{31}<k_{21}+\left(\sqrt{k_{12}}-\sqrt{k_{23}}\right)^2 .
$$

If $|D|<2\sqrt{k_{12}k_{23}}$, the roots are complex and the curve rings. In the bunching case,

$$
g_2(\tau)=1-(1+a)e^{-\lambda_1\tau}+a\,e^{-\lambda_2\tau},
$$

$$
a=\frac{\lambda_1(\lambda_2-k_{31})}{k_{31}(\lambda_1-\lambda_2)}.
$$

The initial slope is $g_2'(0)=Q/k_{31}$, which gives the slope condition

$$
(1+a)\lambda_1-a\lambda_2=\frac{\lambda_1\lambda_2}{k_{31}} .
$$

The curve first reaches one at $\tau_c$ and peaks at $\tau_p$:

$$
\tau_c=\frac{1}{\lambda_1-\lambda_2}\ln\frac{1+a}{a},
$$

$$
\tau_p=\frac{1}{\lambda_1-\lambda_2}\ln\frac{(1+a)\lambda_1}{a\lambda_2},
$$

$$
g_2(\tau_p)=1+a\left(1-\frac{\lambda_2}{\lambda_1}\right)e^{-\lambda_2\tau_p}.
$$

The steady excited population is $p_2(\infty)=k_{12}k_{31}/Q$, or

$$
p_2(\infty)=\frac{k_{31}}{k_{31}+k_{23}}\;\frac{k_{12}}{k_{12}+k_{\rm sat}},\qquad
k_{\rm sat}=\frac{k_{31}G}{k_{31}+k_{23}} .
$$

The numerical output also lists a check of these formulas on 300 random rate sets, with errors in $g_2$ divided by $1+|a|$, and the ringing peak for $k_{12}=k_{23}=k_{31}$ as $k_{21}\to0$.

The example has $k_{21}=110$, $k_{23}=50$ and $k_{31}=6\ \mu\text{s}^{-1}$, with pump power $P=1$ mW. Other symbols are the pump wavelength $\lambda_p$, spot radius $w$, absorption cross-section $\sigma$, Planck constant $h$, speed of light $c$, Boltzmann constant $k_B$ and temperature $T$. Emitter and background count rates are $R$ and $B$, and $\rho$ is the signal fraction. The expansion parameter is $\varepsilon=k_{12}k_{23}/D^2$. With optical emptying, $\beta k_{12}$ is added to the unpumped shelf rate $k_{31}^{(0)}$.

## Pump dependence, inversion and a silicon vacancy

The first half described an emitter with ground state 1, excited state 2 and shelf 3, with $k_{ij}$ the rate from state $i$ to state $j$. The abbreviations are $G=k_{21}+k_{23}$, the inverse excited lifetime; $K=k_{12}+G$; $D=K-k_{31}$; $S=K+k_{31}$; and $Q=k_{31}K+k_{12}k_{23}$. The antibunching rate $\lambda_1$ and the bunching rate $\lambda_2$ have sum $S$ and product $Q$, and

$$
g_2(\tau)=1-(1+a)e^{-\lambda_1\tau}+ae^{-\lambda_2\tau},\qquad
a=\frac{\lambda_1(\lambda_2-k_{31})}{k_{31}(\lambda_1-\lambda_2)} .
$$

The differences $\lambda_i-k_{31}$ have sum $D$ and product $k_{12}k_{23}$. The bunching condition $D>2\sqrt{k_{12}k_{23}}$ is assumed from here on.

The smaller difference shows how the pump changes the bunching rate. With $\varepsilon=k_{12}k_{23}/D^2$, which is below one quarter under the bunching condition,

$$
\lambda_2-k_{31}=\frac D2\left(1-\sqrt{1-4\varepsilon}\right)
=\frac{k_{12}k_{23}}{D}\left(1+\varepsilon+2\varepsilon^2+\cdots\right).
$$

The series follows from $\sqrt{1-4\varepsilon}=1-2\varepsilon-2\varepsilon^2-4\varepsilon^3-\cdots$. For small $\varepsilon$ the bunching rate is thus $k_{31}+k_{12}k_{23}/D$. If $k_{31}$ is also much smaller than $K$, then $D\simeq K$ and the two parts have a simple meaning. States 1 and 2 adjust quickly to the slowly changing $p_3$, so that $k_{12}(1-p_3)\simeq Kp_2$, and the shelf fills at the rate $k_{23}p_2\simeq(k_{12}k_{23}/K)(1-p_3)$ while it empties at the rate $k_{31}p_3$. Such a two-way exchange relaxes at the sum of its forward and backward rates.

At weak pumping, and for $k_{31}<G$, the leading terms are

$$
\lambda_2\simeq k_{31}+\frac{k_{23}}{G-k_{31}}k_{12},\qquad
\lambda_1\simeq G+\left(1-\frac{k_{23}}{G-k_{31}}\right)k_{12}.
$$

The second follows from $\lambda_1=S-\lambda_2$. Extrapolated to zero pump, the two rates become the inverse lifetimes of the excited state and the shelf, while $a$ vanishes in proportion to the pump. Were $k_{31}$ larger than $G$, the larger root would tend to $k_{31}$ and the smaller to $G$, but the bunching condition would then fail at weak pumping. The bunching rate is close to $k_{31}$ when $k_{12}$ is small compared with $k_{31}(G-k_{31})/k_{23}$.

At strong pumping, with the other rates held fixed, $D$ approaches $k_{12}$ and $\varepsilon$ tends to zero as $k_{23}/k_{12}$. Therefore

$$
\lambda_2\to k_{31}+k_{23},\qquad \lambda_1-k_{12}\to k_{21},\qquad a\to\frac{k_{23}}{k_{31}} .
$$

Between visits to the shelf the emitter is then almost entirely in state 2, and it crosses at the full rate $k_{23}$. The limit of $\lambda_1$ has a practical consequence: a straight line drawn through strongly pumped data and extended to zero pump tends towards $k_{21}$, whereas weakly pumped data extrapolate to $k_{21}+k_{23}$.

The reverse calculation starts from fitted values of $\lambda_1$, $\lambda_2$ and $a$. The slope condition of the first half, solved for the shelf rate, gives

$$
k_{31}=\frac{\lambda_1\lambda_2}{(1+a)\lambda_1-a\lambda_2}.
$$

The sum and product of the roots then supply

$$
K=\lambda_1+\lambda_2-k_{31},\qquad
k_{12}k_{23}=(\lambda_1-k_{31})(\lambda_2-k_{31}).
$$

These are two equations for the three unknowns $k_{12}$, $k_{21}$ and $k_{23}$. One autocorrelation curve therefore cannot determine all four rates. In particular, exchanging $k_{12}$ and $k_{23}$ with $k_{21}$ fixed changes neither $K$ nor the product, and leaves $g_2$ as it was. A separate measurement of the excited lifetime supplies $G$, for instance from the decay after a short pulse. Then $k_{12}=K-G$, the product gives $k_{23}$, and $k_{21}=G-k_{23}$.

Before the inversion, the curve must be corrected for background. Let the emitter give a count rate $R$ and an uncorrelated steady background a rate $B$, and let $\rho=R/(R+B)$ be the signal fraction. Signal pairs occur in proportion to $R^2g_2$, mixed pairs to $2RB$, and background pairs to $B^2$. Division by $(R+B)^2$ gives

$$
g_2^{\rm meas}=\rho^2g_2+1-\rho^2=1+\rho^2(g_2-1).
$$

Background leaves both rates unchanged but multiplies both exponential amplitudes by $\rho^2$.

For a worked example, take round parameters in the rough regime of a silicon vacancy in 4H-SiC at 300 K: $k_{21}=110$, $k_{23}=50$ and $k_{31}=6\ \mu\text{s}^{-1}$. The excited lifetime is 6.25 ns and the shelf lifetime 167 ns. The pump has wavelength $\lambda_p=730$ nm and is focused to a Gaussian spot of $1/e^2$ radius $w=400$ nm, with the emitter at its centre. An absorption cross-section $\sigma=5\times10^{-17}\ \text{cm}^2$ is assumed. The peak intensity is $2P/(\pi w^2)$, and division by the photon energy $hc/\lambda_p$ gives the photon flux, so at $P=1$ mW

$$
k_{12}=\frac{2\sigma P\lambda_p}{\pi w^2hc}=73.11\ \mu\text{s}^{-1}.
$$

Condition and roots follow, with all rates in $\mu\text{s}^{-1}$. The bunching condition requires $k_{31}<112$, which the value 6 satisfies by a wide margin. Further,

$$
S=73.11+110+50+6=239.11,
$$

$$
Q=6\times233.11+73.11\times50=5054.2,
$$

$$
\lambda_{1,2}=\frac{239.11\pm\sqrt{239.11^2-4\times5054.2}}2=215.68,\;23.43 .
$$

The time constants are 4.64 ns and 42.7 ns. The amplitude is

$$
a=\frac{215.68\times(23.43-6)}{6\times(215.68-23.43)}=3.26 .
$$

The curve crosses one at 1.39 ns and peaks at 12.9 ns with the value 3.15, well below $1+a=4.26$, because part of the excess has decayed by then and the antibunching dip has not quite closed. The slow-shelf estimate gives $\lambda_2\approx6+3655.5/227.11=22.10$. Its pump-dependent part, 16.10, must be raised by 8% to reach the correct 17.43. The leading correction, $\varepsilon=0.071$, accounts for most of this.

The steady excited population is $73.11\times6/5054.2=0.087$, against a ceiling of $6/56=0.107$. The saturation pump rate is $6\times160/56=17.1\ \mu\text{s}^{-1}$, reached at 0.234 mW. Holding $k_{21}$, $k_{23}$ and $k_{31}$ fixed and changing the power alone gives the following values, with rates in $\mu\text{s}^{-1}$.

| Power (mW) | $\lambda_1$ | $\lambda_2$ | $a$ | Peak $g_2$ |
|---:|---:|---:|---:|---:|
| 0.01 | 160.5 | 6.24 | 0.041 | 1.03 |
| 0.1 | 165.0 | 8.30 | 0.403 | 1.31 |
| 0.3 | 175.5 | 12.5 | 1.16 | 1.84 |
| 1 | 215.7 | 23.4 | 3.26 | 3.15 |
| 3 | 347.2 | 38.1 | 6.02 | 5.00 |
| 10 | 847.7 | 49.4 | 7.69 | 7.02 |

Even at 0.1 mW, less than half the saturation power, the bunching rate exceeds $k_{31}$ by 38%. A line through the values of $\lambda_1$ at 3 and 10 mW meets zero power at about $133\ \mu\text{s}^{-1}$, between the strong-pump intercept 110 and the inverse lifetime 160. At 10 mW, $\lambda_2$ and $a$ are still below their limits of 56 and 8.33.

A simulation of individual jumps tests the argument from photon pairs to recovered rates. It followed 6 million excitations at the 1 mW parameters, discarded half of the photons at random, and added uncorrelated counts until the signal fraction was 0.90. All pairs among the resulting 2.29 million clicks were sorted into 2 ns bins up to 200 ns. The histogram differed from the bin-averaged formula with background by 0.008 root mean square and by 0.023 at most, in units of $g_2$. A fit with the signal fraction known gave $\lambda_1=216.15$, $\lambda_2=23.35$ and $a=3.251$. The inversion then reads

$$
k_{31}=\frac{216.15\times23.35}{4.251\times216.15-3.251\times23.35}=5.99,
$$

$$
k_{12}=216.15+23.35-5.99-160=73.5 .
$$

The product of the differences gives $k_{23}=49.6$, and the known lifetime leaves $k_{21}=110.4$. All four agree with the input to within 1% in this run. That is slightly better than should be expected: counting noise alone gives the recovered $k_{12}$ a standard deviation of about 1.6%, and $k_{23}$ one of about 1.3%.

The correction for background is not cosmetic. With $\rho=0.90$ the slow amplitude in the raw curve is $0.81\times3.26=2.64$. Inserting this as $a$ in the inversion, with the correct $\lambda_1$ and $\lambda_2$, gives $k_{31}=7.0$, which is 16% above the true value. The background also raises $g_2(0)$ from zero to 0.19. Timing jitter has a comparable effect on the dip. Without background, a Gaussian pair jitter of 0.2 ns root mean square raises $g_2(0)$ to 0.13. The initial slope explains the size: $0.842\ \text{ns}^{-1}$ times the mean absolute jitter, $0.2\sqrt{2/\pi}=0.16$ ns, is 0.13.

These parameters represent the silicon vacancy in order of magnitude: an excited lifetime of several nanoseconds and a shelf lifetime of order 100 ns. The cross-section and spot size are assumptions, and the power scale moves with them. The large peaks in the last rows of the table are consequences of the model and should not be read as predictions for a sample. They rest on a shelf rate that does not change with power, an assumption that fails if the pump also empties the shelf. Suppose that this adds $0.05\,k_{12}$ to $k_{31}$, with return to the ground state. At 1 mW the shelf rate becomes $9.66\ \mu\text{s}^{-1}$, the bunching rate rises from 23.4 to $27.4\ \mu\text{s}^{-1}$, and the peak falls from 3.15 to 2.29. The formulas still hold at each power, with the new $k_{31}$, but the strong-pump limit changes. For $k_{31}=k_{31}^{(0)}+\beta k_{12}$ with $0<\beta<1$, $D$ grows as $(1-\beta)k_{12}$, so $\lambda_2-k_{31}$ tends to $k_{23}/(1-\beta)$ while $\lambda_1-\lambda_2$ grows as $(1-\beta)k_{12}$. Since $\lambda_1$ grows as $k_{12}$,

$$
a\simeq\frac{k_{23}}{(1-\beta)^2k_{31}}\to0 .
$$

If $\beta<1-k_{23}/(G-k_{31}^{(0)})$, which is 0.675 for the rates used here, the bunching condition holds at every power, and the bunching amplitude rises from zero and returns to zero as the power grows. For larger $\beta$ below one, the roots become complex over a range of intermediate powers, and no separate bunching amplitude exists there. A fall of the background-corrected amplitude towards zero at high power is therefore a sign of optical emptying of the shelf, though not a proof, since other processes that depend on power, such as charge switching, may also change it. A partial fall is not such a sign. With all rates fixed, the next order at strong pumping is $a\simeq(k_{23}/k_{31})[1+(k_{23}+2k_{31}-k_{21})/k_{12}]$, so for $k_{21}<k_{23}+2k_{31}$ the amplitude passes through a maximum and descends to $k_{23}/k_{31}$ from above. For $k_{21}=30$, $k_{23}=130$ and $k_{31}=6\ \mu\text{s}^{-1}$ it reaches 30.5 near $k_{12}=220\ \mu\text{s}^{-1}$ and then falls to 21.7.

The vacancy also has spin 3/2, and its two pairs of spin states need not cross to the shelf at the same rate. A five-state model with crossing rates of 35 and $65\ \mu\text{s}^{-1}$, spin conserved in the optical cycle, equal return to both pairs and no other spin relaxation gives a peak of 3.01 at 1 mW. Its largest departure from the three-state curve is 0.16 in $g_2$ over the first microsecond. This is smaller than the change caused by the assumed optical emptying, but far larger than the statistical scatter of the simulation. A fit hides most of it, however. The three-state formula fitted to the five-state curve in 2 ns bins up to 200 ns leaves a residual of only 0.011 root mean square, and inversion with $G=160\ \mu\text{s}^{-1}$ then returns $k_{23}=41$ and $k_{31}=5.5\ \mu\text{s}^{-1}$ instead of the mean crossing rate 50 and the shelf rate 6. The effect grows with the assumed asymmetry: crossing rates of 25 and $75\ \mu\text{s}^{-1}$ give a departure of 0.46 and a recovered $k_{31}$ of $4.7\ \mu\text{s}^{-1}$.

The remaining effects considered are small for these numbers. If the shelf lies 0.2 eV below the excited state, thermal return with a rate set by detailed balance and equal degeneracies is $0.022\ \mu\text{s}^{-1}$ at 300 K, and shifts $\lambda_2$ by $0.018\ \mu\text{s}^{-1}$. The pump photon lies 0.346 eV above a zero-phonon line placed at 917 nm. For thermalized vibrations the ratio of stimulated emission to absorption at the pump wavelength is then about $e^{-0.346\,\text{eV}/k_BT}=1.5\times10^{-6}$. With an assumed vibrational relaxation time of 1 ps, the pump rate times that time is $7\times10^{-5}$, so treating excitation as a direct jump to state 2 is adequate. Switching between charge states has not been sized. A slow dark charge state would add a further exponential, and a measured curve that needs three exponentials should not be forced into the inversion given here. The numerical output below lists the inputs and the main results.

## Numbers as computed

```
random rate sets: {'bunching': 224, 'ringing': 23, 'no bunching': 53}
largest scaled g2 error, random sets: 1.3e-14
equal cyclic rates, k21=0: peak g2 = 1.1630
pump wavelength = 730 nm
assumed cross-section = 5.0e-17 cm2
assumed spot radius (1/e2) = 400 nm
k12 at 1 mW = 73.11 1/us
k21, k23, k31 = 110.0, 50.0, 6.0 1/us
excited lifetime = 6.25 ns
shelf lifetime = 166.7 ns
S = 239.11 1/us; Q = 5054.2 1/us2
bunching threshold for k31 = 112.19 1/us
lambda1 = 215.68 1/us; 1/lambda1 = 4.64 ns
lambda2 = 23.43 1/us; 1/lambda2 = 42.67 ns
bunching amplitude a = 3.260
steady excited population = 0.0868
saturation pump rate = 17.14 1/us
saturation power = 0.234 mW
initial slope of g2 = 842.4 1/us
g2 crosses 1 at 1.39 ns
g2 peak = 3.146 at 12.94 ns
slow-shelf D = 227.11 1/us; epsilon = 0.0709
slow-shelf lambda2 = 22.10 1/us
power mW | k12 1/us | lambda1 1/us | lambda2 1/us | a | peak g2
0.01 | 0.73 | 160.49 | 6.24 | 0.041 | 1.030
0.10 | 7.31 | 165.01 | 8.30 | 0.403 | 1.306
0.30 | 21.93 | 175.46 | 12.47 | 1.161 | 1.840
1.00 | 73.11 | 215.68 | 23.43 | 3.260 | 3.146
3.00 | 219.33 | 347.19 | 38.14 | 6.018 | 5.002
10.00 | 731.10 | 847.67 | 49.43 | 7.687 | 7.025
strong-pump limits: lambda2 = 56.0 1/us, a = 8.333
k12-k23 exchange: largest g2 change = 7.0e-14
simulated excitations = 6000000; clicks = 2289295
signal fraction = 0.900; background g2(0) = 0.190
simulation minus formula: rms = 0.0080, max = 0.0225
fit lambda1, lambda2 = 216.15, 23.35 1/us; a = 3.251
recovered k12, k21 = 73.51, 110.36 1/us
recovered k23, k31 = 49.64, 5.99 1/us
spin model crossing rates = 35.0, 65.0 1/us
spin model: peak g2 = 3.009, largest change = 0.158
optical emptying at 0.05 k12: k31 = 9.66 1/us
  then lambda2 = 27.43 1/us, peak g2 = 2.288
thermal return, gap 0.2 eV, 300 K: k32 = 0.0218 1/us
  change of lambda2 = 0.0181 1/us
pump energy above 917 nm line = 0.346 eV
stimulated emission / absorption = 1.5e-06
k12 times 1 ps relaxation = 7.3e-05
pair jitter 0.2 ns rms: g2(0) = 0.131
```
